**Current crowding and the lower bound on normalized resistance noise**

For $N$ elements with independent relative resistance fluctuations of equal variance $s$, the program examines $\mathrm{var}(R)/R^2=s\sum p_k^2\ge s/N$, where $R$ is the total resistance and $p_k$ is the share of the total power dissipated in element $k$. On 200 random networks it asserts that finite-difference sensitivities equal the power shares and obey the bound, also in its volume-weighted form; the smallest $N\sum p_k^2$ found was 1.321. Direct sampling of one fluctuating network is asserted to agree with the variance formula for pair correlations 0, 0.2 and 1. Small circuits illustrate that equality requires equal power, which is not always equal current. For a notched MoS₂ channel with an 80 nm opening and 10 nm cells, the output gives a crowding factor $F=N\sum p_k^2=5.6$, with 2.2 % of the area producing 71 % of the noise. The program also asserts that repeated solutions with randomly placed and randomly filled traps reproduce the predicted noise within sampling error and a small allowance for nonlinearity. The remaining lines give the size of effects left out of the model, such as contact resistance and strong local depletion around a trap.

## Check in Python

```python
# Result under test: for N network elements with independent relative
# resistance fluctuations of equal variance s,
#     var(R)/R^2 = s * sum(p_k^2) >= s/N,
# where p_k is the fraction of the total power dissipated in element k.
# Equality needs equal power in all elements. crowding factor F = N*sum(p^2).
# Terminals are always node 0 (1 volt) and node 1 (0 volt).
# The sheet example is a notched MoS2 channel; rough typical parameters.
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(12345)


def solve_network(tail, head, g, n_nodes):
    """Resistance from terminal current, and power fraction of each resistor."""
    rows = np.concatenate([tail, head, tail, head])
    cols = np.concatenate([tail, head, head, tail])
    vals = np.concatenate([g, g, -g, -g])
    lap = coo_matrix((vals, (rows, cols)), shape=(n_nodes, n_nodes)).tocsr()
    v = np.zeros(n_nodes)
    v[0] = 1.0
    rhs = -lap[2:, [0]].toarray().ravel()
    v[2:] = spsolve(lap[2:, 2:].tocsc(), rhs)
    conductance = (lap @ v)[0]
    return 1 / conductance, g * (v[tail] - v[head])**2 / conductance


def dense_resistance(tail, head, r):
    """Resistances of many small networks; r has shape (samples, elements)."""
    n_el = len(tail)
    inc = np.zeros((n_el, max(tail.max(), head.max()) + 1))
    inc[np.arange(n_el), tail] += 1
    inc[np.arange(n_el), head] -= 1
    lap = (inc.T[None, :, :] / r[:, None, :]) @ inc
    v = np.linalg.solve(lap[:, 2:, 2:], -lap[:, 2:, 0:1])
    return 1 / (lap[:, 0, 0] + (lap[:, 0:1, 2:] @ v)[:, 0, 0])


def sensitivities(tail, head, r, h=1e-4):
    """d ln R / d ln r_k by central differences, without using powers."""
    step = h * np.eye(len(r))
    up = dense_resistance(tail, head, r * np.exp(step))
    down = dense_resistance(tail, head, r * np.exp(-step))
    return np.log(up / down) / (2 * h)


def random_network(n_nodes, extra):
    path = np.concatenate([[0], np.arange(2, n_nodes), [1]])
    a = rng.integers(0, n_nodes, extra)
    b = (a + rng.integers(1, n_nodes, extra)) % n_nodes
    return np.concatenate([path[:-1], a]), np.concatenate([path[1:], b])


# ---- general theorem on random networks ----
smallest_F = np.inf
for trial in range(200):
    tail, head = random_network(int(rng.integers(4, 9)), int(rng.integers(2, 12)))
    r = np.exp(rng.normal(0, 0.7, len(tail)))
    D = sensitivities(tail, head, r)
    R, p = solve_network(tail, head, 1 / r, max(tail.max(), head.max()) + 1)
    assert np.allclose(D, p, atol=1e-6)
    assert abs(p.sum() - 1) < 1e-10
    assert np.sum(D**2) >= 1 / len(r) - 1e-7
    volume = rng.uniform(0.2, 3, len(r))
    assert np.sum(D**2 / volume) >= 1 / volume.sum() - 1e-7
    smallest_F = min(smallest_F, len(r) * np.sum(D**2))

# ---- variance from direct sampling, independent and correlated ----
tail, head = random_network(8, 9)
r = np.exp(rng.normal(0, 0.5, len(tail)))
sum_p2 = np.sum(solve_network(tail, head, 1 / r, 8)[1]**2)
delta, samples = 0.01, 40000
mc_ratio = {}
for rho in (0.0, 0.2, 1.0):
    z = (np.sqrt(rho) * rng.normal(size=(samples, 1))
         + np.sqrt(1 - rho) * rng.normal(size=(samples, len(r))))
    R = dense_resistance(tail, head, r * (1 + delta * z))
    mc_ratio[rho] = np.var(R) / np.mean(R)**2 / delta**2
    # sampling error of a variance is sqrt(2/samples), below one percent
    assert abs(mc_ratio[rho] / ((1 - rho) * sum_p2 + rho) - 1) < 0.05

# ---- small networks that show when the bound is reached ----
t3, h3 = np.array([0, 2, 2]), np.array([2, 1, 1])
noise_equal = np.sum(sensitivities(t3, h3, np.array([1., 1., 1.]))**2)
noise_144 = np.sum(sensitivities(t3, h3, np.array([1., 4., 4.]))**2)
tb, hb = np.array([0, 0, 2, 3, 2]), np.array([2, 3, 1, 1, 3])
x = (3 - np.sqrt(5)) / 2
b_arm, c_arm = 1 / x**2, 1 / (1 - x)**2
bridge_balanced = np.sum(sensitivities(tb, hb, np.ones(5))**2)
bridge_tuned = np.sum(sensitivities(
    tb, hb, np.array([1, b_arm, b_arm, 1, c_arm]))**2)
ts, hs = np.array([0, 2, 3, 4]), np.array([2, 3, 4, 1])
lengths = np.array([1., 2., 3., 4.])
D_chain = sensitivities(ts, hs, lengths)
chain_noise = np.sum(D_chain**2)
chain_volume_noise = np.sum(D_chain**2 / lengths)
assert abs(noise_equal - 1 / 2) < 1e-6
assert abs(noise_144 - 1 / 3) < 1e-6
assert abs(bridge_balanced - 1 / 4) < 1e-6
assert abs(bridge_tuned - 1 / 5) < 1e-6
assert chain_noise > 1 / 4 + 0.01
assert abs(chain_volume_noise - 1 / lengths.sum()) < 1e-6


# ---- conducting sheet made of square cells, one fluctuation per cell ----
def make_sheet(alive):
    nx, ny = alive.shape
    i, j = np.nonzero(alive)

    def node(a, b):
        return a * (ny + 1) + b
    tail = np.concatenate([node(i, j), node(i, j + 1), node(i, j), node(i + 1, j)])
    head = np.concatenate([node(i + 1, j), node(i + 1, j + 1),
                           node(i, j + 1), node(i + 1, j + 1)])
    used = np.unique(np.concatenate([tail, head]))
    column = used // (ny + 1)
    label = np.zeros((nx + 1) * (ny + 1), dtype=int)
    inner = used[(column > 0) & (column < nx)]
    label[inner] = 2 + np.arange(len(inner))
    label[used[column == nx]] = 1
    return label[tail], label[head], np.tile(np.arange(len(i)), 4), len(inner) + 2


def solve_sheet(sheet, cell_g):
    """Resistance in squares and power fraction of each cell."""
    tail, head, owner, n_nodes = sheet
    R, p = solve_network(tail, head, 0.5 * cell_g[owner], n_nodes)
    return R, np.bincount(owner, p, minlength=len(cell_g))


L_nm, W_nm, notch_nm = 800.0, 400.0, 80.0


def notched_channel(cell_nm, opening_nm):
    nx, ny = int(round(L_nm / cell_nm)), int(round(W_nm / cell_nm))
    xc = (np.arange(nx) + 0.5) * cell_nm - L_nm / 2
    yc = (np.arange(ny) + 0.5) * cell_nm - W_nm / 2
    in_notch = np.abs(xc)[:, None] < notch_nm / 2
    alive = ~(in_notch & (np.abs(yc)[None, :] > opening_nm / 2))
    throat = (in_notch & alive)[alive]
    return make_sheet(alive), int(alive.sum()), throat


cell, opening = 10.0, 80.0
table = []
for w in (400.0, 240.0, 160.0, 80.0):
    sheet, N, throat = notched_channel(cell, w)
    R_sq, p = solve_sheet(sheet, np.ones(N))
    assert abs(p.sum() - 1) < 1e-9
    table.append((w, N, R_sq, N * np.sum(p**2)))
assert abs(table[0][2] - L_nm / W_nm) < 1e-8 and abs(table[0][3] - 1) < 1e-8
assert all(table[k + 1][3] > table[k][3] for k in range(3))
F = table[-1][3]
N_full = table[0][1]

grid_F = {}
for a in (20.0, 10.0, 5.0, 2.5):
    fine_sheet, n_fine, _ = notched_channel(a, opening)
    p_fine = solve_sheet(fine_sheet, np.ones(n_fine))[1]
    grid_F[a] = n_fine * np.sum(p_fine**2)
assert abs(grid_F[2.5] / grid_F[5.0] - 1) < 0.05

hot = int(np.argmax(p))
for k in (hot, 0, N // 3, N // 2, N - 1):
    g_up, g_down = np.ones(N), np.ones(N)
    g_up[k], g_down[k] = np.exp(1e-2), np.exp(-1e-2)
    slope = np.log(solve_sheet(sheet, g_up)[0]
                   / solve_sheet(sheet, g_down)[0]) / 2e-2
    assert abs(-slope / p[k] - 1) < 1e-3
throat_area = throat.mean()
throat_power = p[throat].sum()
throat_noise = np.sum(p[throat]**2) / np.sum(p**2)

# ---- device numbers: rough typical values for monolayer MoS2 ----
q, kB, hbar = const.e, const.k, const.hbar
T = 300.0
n_cm2, mobility, trap_cm2 = 5e12, 30.0, 2e10
bias_V, oxide_nm, mass_ratio = 0.05, 10.0, 0.5
contact_kohm_um, v_sat = 2.0, 3e6
R_sheet = 1 / (q * n_cm2 * mobility)
area_cm2 = N * (cell * 1e-7)**2
carriers = n_cm2 * area_cm2
rms_uniform = np.sqrt(trap_cm2 / (4 * n_cm2**2 * area_cm2))
rms_crowded = rms_uniform * np.sqrt(F)
step_uniform = 1 / carriers
step_hot = N * p[hot] / carriers
step_throat = N * p[throat].mean() / carriers

# Trap noise by drawing traps and occupancies and solving the sheet again.
coarse, n_coarse, _ = notched_channel(20.0, opening)
p_coarse = solve_sheet(coarse, np.ones(n_coarse))[1]
cell_carriers = n_cm2 * (20e-7)**2
cell_traps = trap_cm2 * (20e-7)**2
draws = 1000
log_R = np.empty(draws)
for m in range(draws):
    traps = rng.poisson(cell_traps, n_coarse)
    filled = rng.binomial(traps, 0.5)
    log_R[m] = np.log(solve_sheet(
        coarse, 1 - (filled - traps / 2) / cell_carriers)[0])
coarse_area = n_coarse * (20e-7)**2
predicted_rms = np.sqrt(trap_cm2 * n_coarse * np.sum(p_coarse**2)
                        / (4 * n_cm2**2 * coarse_area))
excess_kurtosis = np.sum(p_coarse**4) / (cell_traps * np.sum(p_coarse**2)**2)
# four sampling errors plus an allowance for second-order response
tolerance = 4 * np.sqrt((2 + excess_kurtosis) / draws) + 0.03
sampled_rms = np.std(log_R)
assert abs(sampled_rms**2 / predicted_rms**2 - 1) < tolerance

# Scatter among devices with different trap positions.
traps_per_cell = trap_cm2 * (cell * 1e-7)**2
device_noise = np.concatenate([
    rng.poisson(traps_per_cell, (1000, N)) @ p**2 for _ in range(4)])
device_noise /= traps_per_cell / N
spread = np.sqrt(np.sum(p**4) / traps_per_cell) / np.sum(p**2)
assert abs(np.std(device_noise) / np.mean(device_noise) / spread - 1) < 0.12
quiet_fraction = np.mean(device_noise < 1)

# ---- sizes of neglected effects ----
# One electron removed from a disc of radius 4 nm, cells of 1 nm.
centre = np.arange(60) + 0.5 - 30
disc = (centre[:, None]**2 + centre[None, :]**2 < 16).ravel()
depletion = 1 / (n_cm2 * 1e-14 * disc.sum())
plain = make_sheet(np.ones((60, 60), dtype=bool))
R0, p0 = solve_sheet(plain, np.ones(3600))
R1 = solve_sheet(plain, 1 - depletion * disc)[0]
disc_factor = np.log(R1 / R0) / (depletion * p0[disc].sum())
assert abs(disc_factor * (1 - depletion / 2) - 1) < 0.04

R_channel = R_sheet * R_sq
R_straight = R_sheet * L_nm / W_nm
R_contacts = 2 * contact_kohm_um * 1e3 / (W_nm * 1e-3)
dilution = (R_channel / (R_channel + R_contacts))**2
dilution_straight = (R_straight / (R_straight + R_contacts))**2
eps_ox = 3.9 * const.epsilon_0
C_ox = eps_ox / (oxide_nm * 1e-9)
oxide_field = q * n_cm2 * 1e4 / eps_ox * 1e-8
overdrive = q * n_cm2 * 1e4 / C_ox
field_hot = np.sqrt(p[hot] * bias_V**2 / R_channel * R_sheet) / (cell * 1e-7)
heating = (field_hot * 100)**2 / R_sheet * oxide_nm * 1e-9 / 1.4
dos = 4 * mass_ratio * const.m_e / (2 * np.pi * hbar**2)
fill = n_cm2 * 1e4 / (dos * kB * T)
fermi_kT = np.log(np.expm1(fill))
C_q = q**2 * dos * (1 - np.exp(-fill))
gate_share = C_ox / (C_ox + C_q)
free_path = hbar * np.sqrt(np.pi * n_cm2 * 1e4) * mobility * 1e-4 / q * 1e9

print(f"random networks: smallest N*sum p^2 = {smallest_F:.3f}")
print(f"sampled network: N = {len(r)}, sum p^2 = {sum_p2:.4f}")
for rho, value in mc_ratio.items():
    print(f"  sampled var(R)/(R^2 s), correlation {rho:.1f}: {value:.4f}")
print(f"1 series + 2 parallel, r=1,1,1: sum p^2 = {noise_equal:.4f}")
print(f"1 series + 2 parallel, r=1,4,4: sum p^2 = {noise_144:.4f}")
print(f"balanced bridge, 5 equal r: sum p^2 = {bridge_balanced:.4f}")
print(f"tuned bridge arms 1, {b_arm:.3f}, middle {c_arm:.3f}: "
      f"{bridge_tuned:.4f}")
print(f"chain r=1,2,3,4: sum p^2 = {chain_noise:.4f}")
print(f"same chain, sum p^2/volume = {chain_volume_noise:.4f}")
print(f"channel {L_nm:.0f} x {W_nm:.0f} nm, notch length {notch_nm:.0f} nm, "
      f"cell {cell:.0f} nm")
for w, count, squares, factor in table:
    print(f"  opening {w:.0f} nm: N={count}, R={squares:.3f} squares, "
          f"F={factor:.3f}")
for a, factor in grid_F.items():
    print(f"  opening 80 nm, cell {a:.1f} nm: F = {factor:.3f}")
print(f"noise ratio to un-notched channel = {F * N_full / N:.3f}")
print(f"effective number of cells 1/sum p^2 = {N / F:.0f}")
print(f"throat share of area = {100 * throat_area:.2f} %")
print(f"throat share of power = {100 * throat_power:.1f} %")
print(f"throat share of noise = {100 * throat_noise:.1f} %")
print(f"T = {T:.0f} K, n = {n_cm2:.1e} cm^-2, mobility = {mobility:.0f} cm2/Vs")
print(f"active traps = {trap_cm2:.1e} cm^-2, bias = {1e3 * bias_V:.0f} mV")
print(f"sheet resistance = {R_sheet / 1e3:.1f} kohm per square")
print(f"notched channel resistance = {R_channel / 1e3:.1f} kohm")
print(f"conducting area = {area_cm2 * 1e8:.4f} um^2, carriers = {carriers:.0f}")
print(f"mean traps: channel {trap_cm2 * area_cm2:.1f}, "
      f"throat {traps_per_cell * throat.sum():.2f}")
print(f"rms dR/R, uniform, same area = {100 * rms_uniform:.4f} %")
print(f"rms dR/R, crowded = {100 * rms_crowded:.4f} %")
print(f"linear one-trap step, uniform = {100 * step_uniform:.4f} %")
print(f"linear one-trap step, throat mean = {100 * step_throat:.4f} %")
print(f"linear one-trap step, hottest cell (depends on cell size) = {100 * step_hot:.4f} %")
print(f"20 nm cells: rms sampled {100 * sampled_rms:.4f} %, "
      f"formula {100 * predicted_rms:.4f} %")
print(f"device spread of noise power, relative (depends on cell size) = {spread:.3f}")
print(f"crowded devices below uniform mean = {100 * quiet_fraction:.1f} %")
print(f"4 nm disc on coarse grid: depletion {100 * depletion:.1f} %, "
      f"step / linear step = {disc_factor:.3f}")
print(f"contacts {contact_kohm_um:.1f} kohm um each: total "
      f"{R_contacts / 1e3:.1f} kohm")
print(f"noise dilution by contacts: notched {dilution:.3f}, "
      f"straight {dilution_straight:.3f}")
print(f"oxide {oxide_nm:.0f} nm: field = {oxide_field:.2f} MV/cm, "
      f"overdrive = {overdrive:.2f} V")
print(f"density change along channel, bias/overdrive = "
      f"{100 * bias_V / overdrive:.1f} %")
print(f"hottest-cell field (depends on cell size) = {field_hot * 1e-6:.5f} MV/cm")
print(f"saturation field, v_sat {v_sat:.0e} cm/s = "
      f"{v_sat / mobility * 1e-6:.3f} MV/cm")
print(f"hottest-cell heating through oxide (depends on cell size) = {heating:.2e} K")
print(f"mean free path estimate = {free_path:.2f} nm")
print(f"mass {mass_ratio:.1f} m_e: Fermi level above band edge = "
      f"{fermi_kT:.2f} kT")
print(f"trap charge imaged in gate = {100 * gate_share:.2f} %")
print("finished without a failed check")
```

It prints:

```
random networks: smallest N*sum p^2 = 1.321
sampled network: N = 16, sum p^2 = 0.2009
  sampled var(R)/(R^2 s), correlation 0.0: 0.1997
  sampled var(R)/(R^2 s), correlation 0.2: 0.3602
  sampled var(R)/(R^2 s), correlation 1.0: 0.9994
1 series + 2 parallel, r=1,1,1: sum p^2 = 0.5000
1 series + 2 parallel, r=1,4,4: sum p^2 = 0.3333
balanced bridge, 5 equal r: sum p^2 = 0.2500
tuned bridge arms 1, 6.854, middle 2.618: 0.2000
chain r=1,2,3,4: sum p^2 = 0.3000
same chain, sum p^2/volume = 0.1000
channel 800 x 400 nm, notch length 80 nm, cell 10 nm
  opening 400 nm: N=3200, R=2.000 squares, F=1.000
  opening 240 nm: N=3072, R=2.285 squares, F=1.285
  opening 160 nm: N=3008, R=2.659 squares, F=2.006
  opening 80 nm: N=2944, R=3.556 squares, F=5.605
  opening 80 nm, cell 20.0 nm: F = 5.394
  opening 80 nm, cell 10.0 nm: F = 5.605
  opening 80 nm, cell 5.0 nm: F = 5.742
  opening 80 nm, cell 2.5 nm: F = 5.826
noise ratio to un-notched channel = 6.092
effective number of cells 1/sum p^2 = 525
throat share of area = 2.17 %
throat share of power = 28.8 %
throat share of noise = 71.2 %
T = 300 K, n = 5.0e+12 cm^-2, mobility = 30 cm2/Vs
active traps = 2.0e+10 cm^-2, bias = 50 mV
sheet resistance = 41.6 kohm per square
notched channel resistance = 148.0 kohm
conducting area = 0.2944 um^2, carriers = 14720
mean traps: channel 58.9, throat 1.28
rms dR/R, uniform, same area = 0.0261 %
rms dR/R, crowded = 0.0617 %
linear one-trap step, uniform = 0.0068 %
linear one-trap step, throat mean = 0.0901 %
linear one-trap step, hottest cell (depends on cell size) = 0.1526 %
20 nm cells: rms sampled 0.0580 %, formula 0.0605 %
device spread of noise power, relative (depends on cell size) = 0.738
crowded devices below uniform mean = 11.6 %
4 nm disc on coarse grid: depletion 38.5 %, step / linear step = 1.227
contacts 2.0 kohm um each: total 10.0 kohm
noise dilution by contacts: notched 0.877, straight 0.797
oxide 10 nm: field = 2.32 MV/cm, overdrive = 2.32 V
density change along channel, bias/overdrive = 2.2 %
hottest-cell field (depends on cell size) = 0.00232 MV/cm
saturation field, v_sat 3e+06 cm/s = 0.100 MV/cm
hottest-cell heating through oxide (depends on cell size) = 9.21e-03 K
mean free path estimate = 0.78 nm
mass 0.5 m_e: Fermi level above band edge = -0.53 kT
trap charge imaged in gate = 1.37 %
finished without a failed check
```
